# At Most Two Zero-Flux Planes in an Infinite Ternary Diffusion Couple: verification in Python

```python
"""
Result under test: in an infinite ternary diffusion couple with a constant 2x2
diffusion matrix D (eigenvalues d_fast > d_slow > 0), the flux of any component
has at most two zeros in x at each time, unless it vanishes everywhere.
With jump = C(right) - C(left), P_fast and P_slow the spectral projectors of D,
and w the row that selects a component, put g_k = w P_k jump. Then
    ratio = -sqrt(d_slow) g_slow / (sqrt(d_fast) g_fast)
    eta   = (1/d_slow - 1/d_fast) / (4 t)
and the zero-flux planes are x = +-sqrt(ln(ratio)/eta) if ratio > 1.
C: mole fractions; J: flux over total concentration, number-fixed frame.
Lengths in um, times in s, diffusivities in um^2/s unless a label says otherwise.
"""
import numpy as np
from scipy import constants
from scipy.linalg import expm, sqrtm
from scipy.special import erf

SELECT = {1: np.array([1.0, 0.0]), 2: np.array([0.0, 1.0]),
          3: np.array([-1.0, -1.0])}


# ---------- derived formulas ----------
def spectrum(D):
    half_trace = np.trace(D) / 2
    root = np.sqrt(half_trace**2 - np.linalg.det(D))
    d_fast, d_slow = half_trace + root, half_trace - root
    P_fast = (D - d_slow * np.eye(2)) / (d_fast - d_slow)
    return d_fast, d_slow, P_fast, np.eye(2) - P_fast


def plane_formula(D, jump, w, t):
    """Return ratio, zero-flux distance and zero-gradient distance."""
    d_fast, d_slow, P_fast, P_slow = spectrum(D)
    ratio = -np.sqrt(d_slow / d_fast) * (w @ P_slow @ jump) / (w @ P_fast @ jump)
    eta = (1 / d_slow - 1 / d_fast) / (4 * t)
    ratio_gradient = ratio * d_fast / d_slow
    x_flux = np.sqrt(np.log(ratio) / eta) if ratio > 1 else np.nan
    x_grad = np.sqrt(np.log(ratio_gradient) / eta) if ratio_gradient > 1 else np.nan
    return ratio, x_flux, x_grad


def flux_formula(D, jump, t, x):
    d_fast, d_slow, P_fast, P_slow = spectrum(D)
    x = np.atleast_1d(x)
    total = np.zeros((2, x.size))
    for d, P in ((d_fast, P_fast), (d_slow, P_slow)):
        total -= np.outer(np.sqrt(d / (4 * np.pi * t)) * (P @ jump),
                          np.exp(-x**2 / (4 * d * t)))
    return total


def profile_formula(D, left, right, t, x):
    d_fast, d_slow, P_fast, P_slow = spectrum(D)
    x = np.atleast_1d(x)
    total = np.repeat(((left + right) / 2)[:, None], x.size, axis=1)
    for d, P in ((d_fast, P_fast), (d_slow, P_slow)):
        total += 0.5 * np.outer(P @ (right - left), erf(x / np.sqrt(4 * d * t)))
    return total


# ---------- independent roads ----------
def march(matrix_at, left, right, half_length, dx, t_end, d_top):
    """Explicit finite volumes with closed ends; no use of eigenmodes."""
    n = int(round(2 * half_length / dx))
    centres = -half_length + dx * (np.arange(n) + 0.5)
    faces = -half_length + dx * np.arange(1, n)
    c = np.where(centres < 0, left[..., None], right[..., None])
    steps = int(np.ceil(t_end * d_top / (0.25 * dx**2)))
    dt = t_end / steps

    def flux_and_gradient(c):
        grad = (c[..., 1:] - c[..., :-1]) / dx
        a, b, e, f = matrix_at(0.5 * (c[..., 1:] + c[..., :-1]))
        flux = np.stack([-(a * grad[0] + b * grad[1]),
                         -(e * grad[0] + f * grad[1])])
        return flux, grad

    for _ in range(steps):
        flux, _unused = flux_and_gradient(c)
        c[..., :-1] -= dt / dx * flux
        c[..., 1:] += dt / dx * flux
    flux, grad = flux_and_gradient(c)
    return faces, flux, grad, centres, c


def crossings(x, f, window):
    keep = np.abs(x) < window
    x, f = x[keep], f[keep]
    i = np.nonzero(f[:-1] * f[1:] < 0)[0]
    return x[i] - f[i] * (x[i + 1] - x[i]) / (f[i + 1] - f[i])


def flux_fourier(D, jump, t, x):
    """Flux from the Fourier integral of exp(-k^2 D t) acting on the jump."""
    x = np.atleast_1d(x)
    k = np.linspace(0, np.sqrt(45 / (np.linalg.eigvals(D).real.min() * t)), 241)
    weight = np.full(k.size, k[1])
    weight[[0, -1]] *= 0.5
    spread = np.array([expm(-q * q * t * D) @ jump for q in k])
    gradient = (np.cos(np.outer(x, k)) * weight) @ spread / np.pi
    return -(D @ gradient.T)


# ---------- random couples: count and place the planes of all components ----------
rng = np.random.default_rng(7)
n_couples = 200
angle = rng.uniform(0, np.pi, n_couples)
angle2 = angle + rng.uniform(0.5, np.pi - 0.5, n_couples)
slow = rng.uniform(0.15, 0.7, n_couples)
jumps = rng.normal(size=(2, n_couples))
matrices = []
for a1, a2, d in zip(angle, angle2, slow):
    V = np.array([[np.cos(a1), np.cos(a2)], [np.sin(a1), np.sin(a2)]])
    matrices.append(V @ np.diag([1.0, d]) @ np.linalg.inv(V))
M = np.array(matrices)
entries = tuple(M[:, i, j][:, None] for i in (0, 1) for j in (0, 1))
xr, flux_r, _, _, _ = march(lambda c: entries, -jumps / 2, jumps / 2,
                            8.0, 0.05, 1.0, 1.0)
count_max, checked_none, checked_two, worst_place = 0, 0, 0, 0.0
for m in range(n_couples):
    for w in SELECT.values():
        found = crossings(xr, w @ flux_r[:, m, :], 5.0)
        count_max = max(count_max, len(found))
        ratio, x_flux, _ = plane_formula(M[m], jumps[:, m], w, 1.0)
        # near ratio = 1 the grid cannot tell a touch from two close planes
        if ratio < 0.9:
            assert len(found) == 0
            checked_none += 1
        elif ratio > 1.1 and x_flux < 4.5:
            assert len(found) == 2
            worst_place = max(worst_place, np.max(np.abs(np.abs(found) - x_flux)))
            checked_two += 1
assert count_max == 2
assert checked_two > 30 and checked_none > 100
assert worst_place < 0.05   # one cell of the grid

# ---------- worked example ----------
cm2_to_um2 = 1e8
D_cm2 = np.array([[2.0, 0.8], [0.5, 1.0]]) * 1e-10
D = D_cm2 * cm2_to_um2
left, right = np.array([0.20, 0.05]), np.array([0.10, 0.35])
jump, mean = right - left, (left + right) / 2
hours, temperature, block = 100.0, 1400.0, 1000.0
t = hours * constants.hour
d_fast, d_slow, P_fast, P_slow = spectrum(D)
w1 = SELECT[1]
ratio1, x_J, x_G = plane_formula(D, jump, w1, t)
ratio2 = plane_formula(D, jump, SELECT[2], t)[0]
ratio3 = plane_formula(D, jump, SELECT[3], t)[0]

# flux formula against the Fourier integral
xs = np.linspace(-600, 600, 601)
exact_scale = np.abs(flux_formula(D, jump, t, xs)).max()
fourier_error = np.abs(flux_fourier(D, jump, t, xs)
                       - flux_formula(D, jump, t, xs)).max() / exact_scale
assert fourier_error < 1e-9

# finite volumes against the planes, profile and uphill band
constant = lambda c: (D[0, 0], D[0, 1], D[1, 0], D[1, 1])
xf, Jf, Gf, xc, Cf = march(constant, left, right, block, 2.5, t, d_fast)
grid_planes = crossings(xf, Jf[0], 600)
grid_extrema = crossings(xf, Gf[0], 600)
assert len(grid_planes) == 2 and len(grid_extrema) == 2
assert np.allclose(grid_planes, [-x_J, x_J], atol=0.3)
assert np.allclose(grid_extrema, [-x_G, x_G], atol=0.3)
assert len(crossings(xf, Jf[1], 600)) == 0
assert len(crossings(xf, -Jf[0] - Jf[1], 600)) == 0
assert np.abs(Cf - profile_formula(D, left, right, t, xc)).max() < 2e-4
clear = ((np.abs(xf) < 600) & (np.abs(np.abs(xf) - x_J) > 2.5)
         & (np.abs(np.abs(xf) - x_G) > 2.5))
uphill = Jf[0] * Gf[0] > 0
band = (np.abs(xf) > x_J) & (np.abs(xf) < x_G)
assert np.array_equal(uphill[clear], band[clear])
xq, Jq, _, _, _ = march(constant, left, right, block, 2.5, t / 4, d_fast)
quarter_planes = crossings(xq, Jq[0], 300)
assert len(quarter_planes) == 2
assert np.allclose(quarter_planes, [-x_J / 2, x_J / 2], atol=0.3)
xk, Jk, _, _, _ = march(constant, left, right, block, 5.0, t, d_fast)
coarse_planes = crossings(xk, Jk[0], 600)
grid_shift = np.abs(coarse_planes - grid_planes).max()

# window of the jump of component 1 that gives two planes, at fixed jump of 2
window_low = -D[0, 1] * jump[1] / (D[0, 0] - d_slow)
window_high = -D[0, 1] * jump[1] / (D[0, 0] + np.sqrt(np.linalg.det(D)))
xw = np.linspace(-601, 601, 602)
for edge, inward in ((window_low, 1), (window_high, -1)):
    for side, expected in ((inward, 2), (-inward, 0)):
        trial = np.array([edge + side * 0.008, jump[1]])
        assert len(crossings(xw, flux_fourier(D, trial, t, xw)[0], 600)) == expected

# touching case: the matrix square root gives a jump with zero centre flux
root_D = np.real(sqrtm(D))
touch = np.array([-root_D[0, 1] / root_D[0, 0] * jump[1], jump[1]])
assert abs(touch[0] - window_high) < 1e-10
touch_flux = flux_fourier(D, touch, t, np.array([-60.0, 0.0, 60.0]))[0]
assert abs(touch_flux[1]) < 1e-9 * exact_scale
assert touch_flux[0] * touch_flux[2] > 0
assert abs(touch_flux[0]) > 1e-3 * exact_scale

# a flux that vanishes everywhere: component 3, equal column sums, opposite jumps
D_even = np.array([[2.0, 0.8], [0.5, 1.7]]) * 1e-2
even_flux = flux_fourier(D_even, np.array([0.1, -0.1]), t, xs)
assert np.abs(even_flux.sum(axis=0)).max() < 1e-10 * np.abs(even_flux[0]).max()

# uphill transport without a zero-flux plane
quiet = np.array([-0.05, jump[1]])
quiet_ratio, quiet_J, quiet_G = plane_formula(D, quiet, w1, t)
quiet_flux = flux_fourier(D, quiet, t, xw)
quiet_gradient = -np.linalg.solve(D, quiet_flux)
quiet_uphill = quiet_flux[0] * quiet_gradient[0] > 0
assert len(crossings(xw, quiet_flux[0], 600)) == 0 and quiet_uphill.any()

# ---------- effects left out of the model ----------
def cross_terms_vary(c):
    return (D[0, 0], D[0, 1] * c[0] / mean[0], D[1, 0] * c[1] / mean[1], D[1, 1])


def whole_matrix_varies(c):
    factor = 2.0 ** ((c[1] - mean[1]) / jump[1])
    return tuple(factor * entry for entry in D.ravel())


def varied_planes(law, dx):
    x, J, _, _, _ = march(law, left, right, block, dx, t, 1.4 * d_fast)
    return crossings(x, J[0], 600)


cross_planes = varied_planes(cross_terms_vary, 2.5)
cross_coarse = varied_planes(cross_terms_vary, 5.0)
whole_planes = varied_planes(whole_matrix_varies, 2.5)
whole_coarse = varied_planes(whole_matrix_varies, 5.0)
assert len(cross_planes) == len(cross_coarse)
assert len(whole_planes) == len(whole_coarse)
varied_shift = max([0.0] + list(np.abs(cross_planes - cross_coarse))
                   + list(np.abs(whole_planes - whole_coarse)))
assert varied_shift < 1.0

activation, furnace_error = 2.8, 5.0
k_eV = constants.k / constants.e
thermal_percent = 100 * activation * furnace_error / (2 * k_eV * temperature**2)
volume_excess = 0.05
pair = np.array([-x_J, x_J])
C_pair = profile_formula(D, left, right, t, pair)
J_pair = flux_formula(D, jump, t, pair)
h = 0.01
slope = (flux_formula(D, jump, t, pair + h)[0]
         - flux_formula(D, jump, t, pair - h)[0]) / (2 * h)
volume_shift = C_pair[0] * volume_excess * J_pair[1] / slope
end_log10 = -(block**2 - block * x_J) / (d_fast * t) / np.log(10)

# ---------- output ----------
def show(values):
    return ", ".join(f"{v:.1f}" for v in values) if len(values) else "none"


nm = 1e3
C_extreme = profile_formula(D, left, right, t, np.array([-x_G, x_G]))[0]
middle = (x_J + x_G) / 2
print(f"random couples: {n_couples}, component fluxes: {3 * n_couples}")
print(f"largest number of zero-flux planes found inside the search window: {count_max}")
print(f"fluxes checked with no plane: {checked_none}, with two: {checked_two}")
print(f"D11, D12 (1e-10 cm2/s): {D_cm2[0,0]*1e10:.2f}, {D_cm2[0,1]*1e10:.2f}")
print(f"D21, D22 (1e-10 cm2/s): {D_cm2[1,0]*1e10:.2f}, {D_cm2[1,1]*1e10:.2f}")
print(f"temperature (K): {temperature:.0f}, time (h): {hours:.0f}")
print(f"block thickness (um): {block:.0f}")
print(f"left C1, C2 (mole fraction): {left[0]:.2f}, {left[1]:.2f}")
print(f"right C1, C2 (mole fraction): {right[0]:.2f}, {right[1]:.2f}")
print(f"d_fast, d_slow (1e-10 cm2/s): {d_fast*100:.4f}, {d_slow*100:.4f}")
print(f"g_fast, g_slow of component 1: {w1@P_fast@jump:.5f}, {w1@P_slow@jump:.5f}")
print(f"ratio R of components 1, 2, 3: {ratio1:.4f}, {ratio2:.4f}, {ratio3:.4f}")
print(f"eta (1/um2): {(1/d_slow-1/d_fast)/(4*t):.4e}")
print(f"zero-flux distance x_J (um): {x_J:.2f}")
print(f"zero-flux distance x_J (angstrom): {x_J*1e4:.4e}")
print(f"zero-gradient distance x_G (um): {x_G:.2f}")
print(f"finite-volume zero-flux planes (um): {grid_planes[0]:.2f}, {grid_planes[1]:.2f}")
print(f"their shift when the cell is doubled (um): {grid_shift:.3f}")
print(f"finite-volume planes at a quarter of the time (um): {show(quarter_planes)}")
print(f"flux formula against Fourier integral, relative error: {fourier_error:.1e}")
print(f"J1 at centre (nm/s): {flux_formula(D,jump,t,0.0)[0,0]*nm:.4e}")
print(f"J1 at x = {middle:.1f} um, uphill (nm/s): {flux_formula(D,jump,t,middle)[0,0]*nm:.4e}")
print(f"C1 at -x_J, +x_J: {C_pair[0,0]:.4f}, {C_pair[0,1]:.4f}")
print(f"C1 at -x_G, +x_G (extrema): {C_extreme[0]:.4f}, {C_extreme[1]:.4f}")
print(f"two planes for jump of C1 between: {window_low:.4f} and {window_high:.4f}")
print(f"jump of C1 = {quiet[0]:.2f}: R = {quiet_ratio:.4f}, no plane")
print(f"  but uphill for |x| below (um): {quiet_G:.1f}")
print(f"planes, cross terms vary with composition (um): {show(cross_planes)}")
print(f"planes, whole matrix doubles left to right (um): {show(whole_planes)}")
print(f"largest grid shift of these planes (um): {varied_shift:.3f}")
print(f"activation energy, rough, assumed common to all entries of D (eV): {activation:.1f}")
print(f"furnace error (K): {furnace_error:.0f}, shift of x_J (%): {thermal_percent:.1f}")
print(f"molar volume excess of component 2, rough (%): {100*volume_excess:.0f}")
print(f"  frame term alone of the plane shift, profiles held fixed, left, right (um): {volume_shift[0]:.2f}, {volume_shift[1]:.2f}")
print(f"closed ends, log10 of reflected over direct fast-mode flux at x_J: {end_log10:.0f}")

# uphill claim of the quiet couple, checked against the Fourier flux
safe = np.abs(np.abs(xw) - quiet_G) > 3
assert np.isnan(quiet_J)
assert np.array_equal(quiet_uphill[safe], (np.abs(xw) < quiet_G)[safe])
print("tests ok")
```

Printed output:

```
random couples: 200, component fluxes: 600
largest number of zero-flux planes found inside the search window: 2
fluxes checked with no plane: 459, with two: 125
D11, D12 (1e-10 cm2/s): 2.00, 0.80
D21, D22 (1e-10 cm2/s): 0.50, 1.00
temperature (K): 1400, time (h): 100
block thickness (um): 1000
left C1, C2 (mole fraction): 0.20, 0.05
right C1, C2 (mole fraction): 0.10, 0.35
d_fast, d_slow (1e-10 cm2/s): 2.3062, 0.6938
g_fast, g_slow of component 1: 0.06783, -0.16783
ratio R of components 1, 2, 3: 1.3570, -5.7886, -0.6210
eta (1/um2): 6.9985e-05
zero-flux distance x_J (um): 66.05
zero-flux distance x_J (angstrom): 6.6049e+05
zero-gradient distance x_G (um): 146.72
finite-volume zero-flux planes (um): -66.05, 66.05
their shift when the cell is doubled (um): 0.006
finite-volume planes at a quarter of the time (um): -33.0, 33.0
flux formula against Fourier integral, relative error: 1.5e-15
J1 at centre (nm/s): 1.7293e-03
J1 at x = 106.4 um, uphill (nm/s): -1.3275e-03
C1 at -x_J, +x_J: 0.1913, 0.1087
C1 at -x_G, +x_G (extrema): 0.2055, 0.0945
two planes for jump of C1 between: -0.1837 and -0.0735
jump of C1 = -0.05: R = 0.8016, no plane
  but uphill for |x| below (um): 118.3
planes, cross terms vary with composition (um): -65.0, 79.6
planes, whole matrix doubles left to right (um): -62.2, 72.5
largest grid shift of these planes (um): 0.022
activation energy, rough, assumed common to all entries of D (eV): 2.8
furnace error (K): 5, shift of x_J (%): 4.1
molar volume excess of component 2, rough (%): 5
  frame term alone of the plane shift, profiles held fixed, left, right (um): -2.08, 1.19
closed ends, log10 of reflected over direct fast-mode flux at x_J: -49
tests ok
```
